\section*{Ensemble generalisation of Hartree--exchange--correlation functionals}

The Kraisler--Kronik construction extends a density functional to fractional electron number by averaging its values on two determinants instead of evaluating it on their averaged density. The Kohn--Sham eigenvalues then acquire a constant shift, whose jump at an integer electron number is the derivative discontinuity of the extended functional.

\subsection*{Premises and definition}

Formulas are in Hartree atomic units, and numerical energies are converted to eV. The nuclei are fixed and their repulsion is omitted. A density stands for the pair of its spin components; an orbital density belongs to the component of the orbital's spin and is integrated against the potential of that spin. The Hartree energy depends on the total density:
\begin{equation}
E_{\mathrm H}[n]=\tfrac12(n|n),\qquad
(f|g)=\iint\frac{f(\mathbf r)\,g(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r' .
\end{equation}
Let $E_{\mathrm{Hxc}}=E_{\mathrm H}+E_{\mathrm{xc}}$ be an explicit, differentiable functional of the spin densities, with potential $v_{\mathrm{Hxc}}=\delta E_{\mathrm{Hxc}}/\delta n$.

The electron number is $N=M+\alpha$, with integer $M\ge0$ and $0\le\alpha\le1$. The orbitals $\varphi_i$ have prescribed spins and are orthonormal eigenfunctions of $\hat h+w$, where $\hat h=-\frac12\nabla^2+v_{\mathrm{ext}}$ and $w$ is a spin-dependent multiplicative potential. One determinant, of weight $1-\alpha$, contains $\varphi_1,\dots,\varphi_M$. The other, of weight $\alpha$, also contains the frontier orbital $\varphi_{\mathrm F}=\varphi_{M+1}$. Their densities and the ensemble density are
\begin{equation}
\rho_0=\sum_{i=1}^{M}|\varphi_i|^2,\qquad
\rho_1=\rho_0+|\varphi_{\mathrm F}|^2,\qquad
n=\rho_0+\alpha|\varphi_{\mathrm F}|^2 .
\end{equation}
The Coulomb repulsion in this ensemble is the weighted mean of the repulsions in the two determinants. Applying the functional to each determinant in the same way defines
\begin{equation}\label{eq:def}
E_{\mathrm{Hxc}}^{\mathrm{ens}}=(1-\alpha)E_{\mathrm{Hxc}}[\rho_0]+\alpha E_{\mathrm{Hxc}}[\rho_1],
\end{equation}
and, with $h_i=\langle\varphi_i|\hat h|\varphi_i\rangle$, the total energy
\begin{equation}\label{eq:total}
E^{\mathrm{ens}}=\min_w\Big\{\sum_{i=1}^{M}h_i+\alpha h_{\mathrm F}+E_{\mathrm{Hxc}}^{\mathrm{ens}}\Big\}.
\end{equation}
We assume that the minimum is a stationary point, differentiable in $\alpha$ inside the interval, and that the orbitals tend at both ends to the ordinary Kohn--Sham orbitals of the integer systems.

\subsection*{Statement}

\textbf{1. Hartree term.} The Hartree part of Eq.~\eqref{eq:def} is
\begin{equation}\label{eq:hartree}
E_{\mathrm H}^{\mathrm{ens}}=E_{\mathrm H}[n]+\alpha(1-\alpha)E_{\mathrm H}\big[|\varphi_{\mathrm F}|^2\big].
\end{equation}

\textbf{2. Eigenvalue shift.} If $\varepsilon_{\mathrm F}$ is the frontier eigenvalue of $\hat h+w$, then
\begin{equation}\label{eq:shift}
\frac{dE^{\mathrm{ens}}}{dN}=\varepsilon_{\mathrm F}+v_0,\qquad
v_0=E_{\mathrm{Hxc}}[\rho_1]-E_{\mathrm{Hxc}}[\rho_0]-\int|\varphi_{\mathrm F}|^2\,w\,d^3r .
\end{equation}
Adding $v_0$ to both spin components of $w$ changes no orbital, shifts every eigenvalue by $v_0$ and makes the frontier eigenvalue equal to the slope. Where the orbitals solve the ordinary Kohn--Sham equations, as they do for $\alpha\to0$ and $\alpha\to1$, one may take $w=v_{\mathrm{Hxc}}[n]$.

\textbf{3. Discontinuity.} At an integer $M\ge1$, let $n$ be the ordinary Kohn--Sham density, and let ho and lu label the highest occupied and lowest unoccupied spin orbitals. The slope jumps by the gap
\begin{equation}\label{eq:gap}
E_{\mathrm g}=\varepsilon_{\mathrm{lu}}-\varepsilon_{\mathrm{ho}}+\Delta,\qquad
\Delta=v_0(M^+)-v_0(M^-)=D\big[|\varphi_{\mathrm{lu}}|^2\big]+D\big[-|\varphi_{\mathrm{ho}}|^2\big],
\end{equation}
where $D$ is the remainder of the first-order expansion of the functional,
\begin{equation}\label{eq:rem}
D[f]=E_{\mathrm{Hxc}}[n+f]-E_{\mathrm{Hxc}}[n]-\int f\,v_{\mathrm{Hxc}}[n]\,d^3r .
\end{equation}

\textbf{4. Shape.} Between adjacent integers $E^{\mathrm{ens}}$ is concave. It is linear if the orbitals do not depend on $\alpha$.

\subsection*{Proof}

With $p=|\varphi_{\mathrm F}|^2$, bilinearity gives
\begin{equation}
\begin{aligned}
E_{\mathrm H}^{\mathrm{ens}}&=E_{\mathrm H}[\rho_0]+\alpha(\rho_0|p)+\alpha E_{\mathrm H}[p],\\
E_{\mathrm H}[n]&=E_{\mathrm H}[\rho_0]+\alpha(\rho_0|p)+\alpha^2E_{\mathrm H}[p].
\end{aligned}
\end{equation}
Subtraction yields Eq.~\eqref{eq:hartree}.

By stationarity, the change of $w$ with $\alpha$ does not contribute to the derivative of Eq.~\eqref{eq:total}. The explicit dependence leaves
\begin{equation}\label{eq:slope}
\frac{dE^{\mathrm{ens}}}{dN}=h_{\mathrm F}+E_{\mathrm{Hxc}}[\rho_1]-E_{\mathrm{Hxc}}[\rho_0].
\end{equation}
Inserting $h_{\mathrm F}=\varepsilon_{\mathrm F}-\int p\,w\,d^3r$ gives Eq.~\eqref{eq:shift}.

For $N\to M^+$ the densities become $\rho_0=n$ and $\rho_1=n+|\varphi_{\mathrm{lu}}|^2$, so that $v_0=D[|\varphi_{\mathrm{lu}}|^2]$. For $N\to M^-$ they become $\rho_1=n$ and $\rho_0=n-|\varphi_{\mathrm{ho}}|^2$, so that $v_0=-D[-|\varphi_{\mathrm{ho}}|^2]$. The difference of the two slopes is Eq.~\eqref{eq:gap}. The discontinuity thus arises from the nonlinearity of $E_{\mathrm{Hxc}}$ and requires no jump in $v_{\mathrm{Hxc}}[n]$. The Hartree term contributes $E_{\mathrm H}[f]$ to $D[f]$, and hence a positive amount to $\Delta$.

Finally, the expression minimised in Eq.~\eqref{eq:total} is linear in $\alpha$ for each $w$. A minimum of linear functions is concave, which proves statement 4.

\subsection*{One-orbital model of H$_2$}

Two protons lie a distance $R$ apart. The basis is a single Gaussian at the bond midpoint, shared by both spins:
\begin{equation}
\varphi(r)=(2\zeta/\pi)^{3/4}e^{-\zeta r^2}.
\end{equation}
The values $R=1.4$ bohr and $\zeta=0.3$ bohr$^{-2}$ are assumed, and all numbers below belong to this model. The functional is the local spin-density approximation (LSDA) with the correlation energy set to zero,
\begin{equation}
E_{\mathrm{xc}}=-C\sum_\sigma\int n_\sigma^{4/3}\,d^3r,\qquad C=\frac34\Big(\frac6\pi\Big)^{1/3}.
\end{equation}
The orbital has kinetic energy $3\zeta/2$, and its density generates the Hartree potential $u(r)=\operatorname{erf}(\sqrt{2\zeta}\,r)/r$. Each proton contributes $-u(R/2)$ to the energy of an electron. Three integrals therefore fix the model:
\begin{equation}
\begin{aligned}
h&=\langle\varphi|\hat h|\varphi\rangle=\frac{3\zeta}{2}-\frac4R\operatorname{erf}\big(R\sqrt{\zeta/2}\big)=-31.04\ \text{eV},\\
J&=\int\varphi^2u\,d^3r=2\sqrt{\zeta/\pi}=16.82\ \text{eV},\\
X&=C\int\varphi^{8/3}\,d^3r=C\,(3/4)^{3/2}\sqrt{2\zeta/\pi}=7.19\ \text{eV}.
\end{aligned}
\end{equation}
The ratio $X/J=0.427$ is independent of $\zeta$. For spin densities $n_\sigma=q_\sigma\varphi^2$,
\begin{equation}\label{eq:model}
\begin{aligned}
E_{\mathrm{Hxc}}&=\tfrac12J(q_\uparrow+q_\downarrow)^2-X\big(q_\uparrow^{4/3}+q_\downarrow^{4/3}\big),\\
\varepsilon_\sigma&=h+J(q_\uparrow+q_\downarrow)-\tfrac43Xq_\sigma^{1/3}.
\end{aligned}
\end{equation}
In a one-orbital space every potential has the same eigenfunction, so $w=v_{\mathrm{Hxc}}[n]$ may be used at every $\alpha$. The spin-up orbital is filled first.

\paragraph{Between one and two electrons.}
For $N=1+\alpha$ the ordinary LSDA is evaluated at $(q_\uparrow,q_\downarrow)=(1,\alpha)$, whereas Eq.~\eqref{eq:def} averages over $(1,0)$ and $(1,1)$:
\begin{align}
E^{\mathrm{LSDA}}&=(1+\alpha)h+\tfrac12J(1+\alpha)^2-X\big(1+\alpha^{4/3}\big),\\
E^{\mathrm{ens}}&=h+\tfrac12J-X+\alpha\big(h+\tfrac32J-X\big).\label{eq:line}
\end{align}
The ensemble energy is a straight line, as statement 4 requires. The difference is
\begin{equation}\label{eq:diff}
E^{\mathrm{ens}}-E^{\mathrm{LSDA}}=\tfrac12J\alpha(1-\alpha)-X\big(\alpha-\alpha^{4/3}\big).
\end{equation}
Its first term is the correction in Eq.~\eqref{eq:hartree}, since $E_{\mathrm H}[\varphi^2]=J/2$. The general shift, Eq.~\eqref{eq:shift}, becomes
\begin{equation}\label{eq:v0}
\begin{aligned}
v_0&=\big(\tfrac32J-X\big)-\big[(1+\alpha)J-\tfrac43X\alpha^{1/3}\big]\\
&=\big(\tfrac12-\alpha\big)J-X\big(1-\tfrac43\alpha^{1/3}\big).
\end{aligned}
\end{equation}
This is the derivative of Eq.~\eqref{eq:diff}. It cancels the $\alpha$ dependence of $\varepsilon_\downarrow$, so that $\varepsilon_\downarrow+v_0=h+\frac32J-X$ is the slope of Eq.~\eqref{eq:line}. The table gives the values in eV, with one-sided limits at the ends.

\begin{center}
\begin{tabular}{cccccc}
\hline
$\alpha$ & $E^{\mathrm{LSDA}}$ & $E^{\mathrm{ens}}$ & $\varepsilon_\downarrow$ & $v_0$ & $\varepsilon_\downarrow+v_0$\\
\hline
$0$ & $-29.82$ & $-29.82$ & $-14.23$ & $1.22$ & $-13.01$\\
$1/4$ & $-33.99$ & $-33.07$ & $-16.06$ & $3.05$ & $-13.01$\\
$1/2$ & $-37.69$ & $-36.33$ & $-13.42$ & $0.42$ & $-13.01$\\
$3/4$ & $-40.66$ & $-39.58$ & $-10.32$ & $-2.68$ & $-13.01$\\
$1$ & $-42.83$ & $-42.83$ & $-6.99$ & $-6.01$ & $-13.01$\\
\hline
\end{tabular}
\end{center}

For the neutral molecule the shift changes the negative of the occupied eigenvalue from $6.99$ eV to $13.01$ eV, which equals the model's LSDA ionisation energy $E(N=1)-E(N=2)$.

\paragraph{The jump at one electron.}
For $0\le N\le1$ the average over $(0,0)$ and $(1,0)$ gives $E^{\mathrm{ens}}=N(h+\frac12J-X)$. Comparison with Eq.~\eqref{eq:line} shows that the slope jumps at $N=1$ by $E_{\mathrm g}=J$.

The general formula gives the same result. At $(1,0)$, Eq.~\eqref{eq:model} yields the eigenvalue gap $\varepsilon_\downarrow-\varepsilon_\uparrow=\frac43X=9.58$ eV, and Eq.~\eqref{eq:rem} yields
\begin{equation}
\begin{aligned}
v_0(1^+)&=\tfrac12J-X=1.22\ \text{eV},\\
v_0(1^-)&=-\tfrac12J+\tfrac13X=-6.01\ \text{eV},\\
\Delta&=J-\tfrac43X=7.23\ \text{eV}.
\end{aligned}
\end{equation}
The eigenvalue gap and $\Delta$ add up to $J$, in agreement with Eq.~\eqref{eq:gap}. The discontinuity supplies the fraction $0.430$ of the gap for every $\zeta$.

\paragraph{Comparison with the many-body solution.}
In the same basis the interacting Hamiltonian is $h(\hat q_\uparrow+\hat q_\downarrow)+J\hat q_\uparrow\hat q_\downarrow$, with occupation operators $\hat q_\sigma$. Its energies for zero, one and two electrons are $0$, $h$ and $2h+J$. Since $J>0$, the lowest ensemble energy $E^{\mathrm{mb}}$ joins these points by straight lines, and
\begin{equation}
E^{\mathrm{ens}}-E^{\mathrm{mb}}=N\big(\tfrac12J-X\big),\qquad 0\le N\le2 .
\end{equation}
The ensemble LSDA therefore reproduces the model's many-body gap $J$. Both of its slopes are too high by $\frac12J-X$, the self-interaction energy that the LSDA assigns to one electron in $\varphi$.

\paragraph{Orbital relaxation.}
If $\zeta$ is instead varied at each $\alpha$, Eq.~\eqref{eq:line} is minimised by $\zeta=0.440$ bohr$^{-2}$ at $\alpha=0$ and by $\zeta=0.318$ bohr$^{-2}$ at $\alpha=1$. Stationarity in $\zeta$ preserves Eq.~\eqref{eq:slope}, but the slope now depends on $\alpha$ through the orbital. At $\alpha=1/2$ the minimised energy lies $0.26$ eV above the chord between its end points, in accordance with the concavity of statement 4.